# Logarithmic Stress-Thickness from Grain Growth in a Thickening Film: a program that tests the result

```python
"""
Result under test: if material added at film thickness h arrives with stress
C/L, keeps it, and the surface grain size is L = beta*h, then growth from h0
to h adds the stress-thickness  F = (C/beta) * ln(h/h0).

Symbols: C force per length, L surface grain size, beta grain-growth slope,
h film thickness, h0 thickness where the linear grain law starts.
Units: nm, GPa and N/m (1 GPa nm = 1 N/m). Tension is positive.
Material values for Fe and Si are rough typical inputs.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar

# Model parameters
C = 10.0                  # N/m
beta = 0.5
h0, h_end = 20.0, 200.0   # nm
K = C / beta              # N/m

# Rough material and process inputs
young_fe, poisson_fe = 210.0, 0.29       # GPa, 1
M_film = young_fe / (1.0 - poisson_fe)   # biaxial modulus, GPa
M_sub, h_sub = 180.0, 5.0e5              # GPa, nm
alpha_fe, alpha_si = 12.0e-6, 2.6e-6     # 1/K
heating = 20.0                           # K
compression = 0.05                       # GPa, magnitude
excess_width = 0.02                      # nm, grain-boundary excess
strength = 3.0                           # GPa
toughness = 1.0                          # J/m^2
growth_rate = 0.1                        # nm/s
D0_gb, Q_gb = 1.0e-3, 1.8                # m^2/s, eV
T_growth, T_melt = 300.0, 1811.0         # K


def grain_size(h):
    return beta * h


def incremental_stress(h):
    return C / grain_size(h)


def stress_thickness(h):
    return K * np.log(h / h0)


F_end = stress_thickness(h_end)

# Explicit sum over thin frozen layers
layer = 0.1
n_layers = int(round((h_end - h0) / layer))
mid_heights = h0 + (np.arange(n_layers) + 0.5) * layer
F_sum = np.sum(incremental_stress(mid_heights)) * layer
assert abs(F_sum / F_end - 1.0) < 1e-5


# Time integration with an uneven growth rate; grain size is its own variable
def growth_equations(t, y):
    rate = growth_rate * (1.0 + 0.6 * np.sin(t / 90.0))
    return [rate, beta * rate, C / y[1] * rate]


run = solve_ivp(growth_equations, (0.0, 1500.0), [h0, beta * h0, 0.0],
                rtol=1e-9, atol=1e-10, max_step=20.0)
h_run, F_run = run.y[0, -1], run.y[2, -1]
assert run.success
assert abs(F_run / stress_thickness(h_run) - 1.0) < 1e-6


# Layers added one by one to an elastic plate, with force and moment balance.
# Heights are scaled by the substrate thickness; the interface is at zero.
def grow_on_plate(substrate_thickness):
    ratio = M_film / M_sub
    strain, bend = 0.0, 0.0
    for i, mid in enumerate(mid_heights):
        top = (h0 + (i + 1) * layer) / substrate_thickness
        a = 1.0 + ratio * top
        b = -0.5 + ratio * top**2 / 2.0
        d = 1.0 / 3.0 + ratio * top**3 / 3.0
        force = incremental_stress(mid) * layer / (M_sub * substrate_thickness)
        moment = force * mid / substrate_thickness
        det = a * d - b * b
        strain += (-force * d + moment * b) / det
        bend += (-moment * a + force * b) / det
    curvature = -bend / substrate_thickness
    F_from_curvature = curvature * M_sub * substrate_thickness**2 / 6.0
    buried_change = M_film * (strain + bend * h0 / substrate_thickness)
    return curvature, F_from_curvature, buried_change


curvature, F_plate, buried_change = grow_on_plate(h_sub)
_, F_plate_thick, _ = grow_on_plate(2.0 * h_sub)
plate_error = F_plate / F_end - 1.0
plate_error_thick = F_plate_thick / F_end - 1.0
assert abs(plate_error) < 5e-3
assert abs(plate_error / plate_error_thick - 2.0) < 0.02
buried_estimate = -4.0 * F_end * M_film / (M_sub * h_sub)
assert abs(buried_change / buried_estimate - 1.0) < 0.01


# Thickness of largest mean stress, with and without an inherited force
def mean_stress_peak(F_start):
    def negative_mean(h):
        added = quad(incremental_stress, h0, h)[0]
        return -(F_start + added) / h
    found = minimize_scalar(negative_mean, bounds=(h0, 10 * h0),
                            method="bounded", options={"xatol": 1e-6})
    return found.x, -found.fun


F_inherited = 5.0
peak_h, peak_mean = mean_stress_peak(0.0)
peak_h_inherited, _ = mean_stress_peak(F_inherited)
assert abs(peak_h / (np.e * h0) - 1.0) < 1e-3
assert abs(peak_h_inherited / (h0 * np.exp(1 - F_inherited / K)) - 1) < 1e-3

# Offset grain law
L_start = 20.0
F_offset = K * np.log((L_start + beta * (h_end - h0)) / L_start)
F_offset_num = quad(lambda h: C / (L_start + beta * (h - h0)), h0, h_end)[0]
assert abs(F_offset / F_offset_num - 1.0) < 1e-8


# Power-law grain growth with the same grain size at h0
def power_law_force(p):
    return K * ((h_end / h0)**(1.0 - p) - 1.0) / (1.0 - p)


power = 0.8
F_power = power_law_force(power)
F_power_num = quad(lambda h: C / (beta * h0 * (h / h0)**power), h0, h_end)[0]
assert abs(F_power / F_power_num - 1.0) < 1e-8
assert abs(power_law_force(1.0 - 1e-6) / F_end - 1.0) < 1e-5

# Constant compressive part: force removed and turnover of the total
F_compression = -compression * (h_end - h0)
turnover = minimize_scalar(
    lambda h: -quad(lambda x: incremental_stress(x) - compression, h0, h)[0],
    bounds=(h0, 1000.0), method="bounded", options={"xatol": 1e-6}).x
assert abs(turnover / (K / compression) - 1.0) < 1e-3

# Upper bound for coarsening in the layers added during this growth only:
# every buried grain in them reaches the surface size
x_end = h_end / h0
F_coarsening = M_film * excess_width / beta * (np.log(x_end) - 1 + 1 / x_end)
F_coarsening_num = quad(
    lambda h: M_film * excess_width * (1 / grain_size(h)
                                       - 1 / grain_size(h_end)),
    h0, h_end)[0]
assert abs(F_coarsening / F_coarsening_num - 1.0) < 1e-8

# Stored elastic energy per area of an equal-biaxial film
energy = K**2 / M_film * (1.0 / h0 - 1.0 / h_end)
energy_num = quad(lambda h: incremental_stress(h)**2 / M_film, h0, h_end)[0]
assert abs(energy / energy_num - 1.0) < 1e-8

# Thermal mismatch after cooling, if the whole film is deposited evenly warm
thermal_stress = M_film * (alpha_fe - alpha_si) * heating
F_thermal = thermal_stress * h_end

# Grain-boundary diffusion during growth
k_eV = const.k / const.e
growth_time = (h_end - h0) / growth_rate


def diffusion_length(T):
    return 1e9 * np.sqrt(D0_gb * np.exp(-Q_gb / (k_eV * T)) * growth_time)


T_one_nm = brentq(lambda T: diffusion_length(T) - 1.0, 250.0, 1500.0)

# Conversion of the main result
to_eV_per_A2 = 1e-20 / const.e

print(f"C = {C:.1f} N/m; beta = {beta:.2f}")
print(f"h0 = {h0:.0f} nm; final h = {h_end:.0f} nm")
print(f"C/beta = {K:.1f} N/m")
print("h (nm), L (nm), added-layer stress (GPa), F (N/m), F/h (GPa):")
for h in (20.0, 50.0, 100.0, 200.0):
    F = stress_thickness(h)
    print(f"  {h:.0f}, {grain_size(h):.0f}, {incremental_stress(h):.3f}, "
          f"{F:.2f}, {F / h:.3f}")
print(f"final F, formula = {F_end:.3f} N/m")
print(f"final F, layer sum = {F_sum:.3f} N/m")
print(f"final F, converted = {F_end * to_eV_per_A2:.3f} eV/angstrom^2")
print(f"F added per doubling of h = {K * np.log(2):.2f} N/m")
print(f"uneven-rate run: h = {h_run:.2f} nm, F = {F_run:.3f} N/m")
print(f"  formula at that h = {stress_thickness(h_run):.3f} N/m")
print(f"mean stress peaks at h = {peak_h:.1f} nm")
print(f"  peak mean stress = {peak_mean:.3f} GPa")
print(f"  with inherited F0 = {F_inherited:.1f} N/m: "
      f"{peak_h_inherited:.1f} nm")
print(f"Fe biaxial modulus = {M_film:.0f} GPa (rough)")
print(f"Si biaxial modulus = {M_sub:.0f} GPa (rough)")
print(f"substrate thickness = {h_sub * 1e-3:.0f} micrometre")
print(f"curvature radius = {1e-9 / curvature:.0f} m")
print(f"F read from plate curvature = {F_plate:.3f} N/m")
print(f"  relative error = {100 * plate_error:.3f} %")
print(f"  error, substrate twice as thick = {100 * plate_error_thick:.3f} %")
print(f"stress change in first layer = {1e3 * buried_change:.2f} MPa")
print(f"constant excess temperature in growth = {heating:.0f} K (rough)")
print(f"  thermal stress = {1e3 * thermal_stress:.0f} MPa")
print(f"  thermal part of F = {F_thermal:.1f} N/m")
print(f"compressive part = {1e3 * compression:.0f} MPa (rough)")
print(f"  its part of F = {F_compression:.1f} N/m")
print(f"  total F turns over at h = {turnover:.0f} nm")
print(f"boundary excess width = {excess_width:.2f} nm (rough)")
print(f"  full coarsening of added layers gives at most {F_coarsening:.1f} N/m")
print(f"F if L starts at {L_start:.0f} nm = {F_offset:.1f} N/m")
print(f"F if L grows as h^{power:.1f} = {F_power:.1f} N/m")
print(f"film strength = {strength:.1f} GPa (rough)")
print(f"  largest stress/strength = {incremental_stress(h0) / strength:.2f}")
print(f"stored elastic energy = {energy:.3f} J/m^2")
print(f"interface toughness = {toughness:.1f} J/m^2 (rough)")
print(f"growth: {T_growth:.0f} K, {growth_time:.0f} s, "
      f"{growth_rate:.1f} nm/s")
print(f"  T/melting T = {T_growth / T_melt:.2f}")
print(f"boundary diffusion: Q = {Q_gb:.1f} eV, "
      f"D0 = {D0_gb:.0e} m^2/s (rough)")
print(f"  diffusion length = {diffusion_length(T_growth):.1e} nm")
print(f"  length reaches 1 nm at {T_one_nm:.0f} K")
print("no test failed")
```

Running it gives:

```
C = 10.0 N/m; beta = 0.50
h0 = 20 nm; final h = 200 nm
C/beta = 20.0 N/m
h (nm), L (nm), added-layer stress (GPa), F (N/m), F/h (GPa):
  20, 10, 1.000, 0.00, 0.000
  50, 25, 0.400, 18.33, 0.367
  100, 50, 0.200, 32.19, 0.322
  200, 100, 0.100, 46.05, 0.230
final F, formula = 46.052 N/m
final F, layer sum = 46.052 N/m
final F, converted = 2.874 eV/angstrom^2
F added per doubling of h = 13.86 N/m
uneven-rate run: h = 178.50 nm, F = 43.777 N/m
  formula at that h = 43.777 N/m
mean stress peaks at h = 54.4 nm
  peak mean stress = 0.368 GPa
  with inherited F0 = 5.0 N/m: 42.3 nm
Fe biaxial modulus = 296 GPa (rough)
Si biaxial modulus = 180 GPa (rough)
substrate thickness = 500 micrometre
curvature radius = 163 m
F read from plate curvature = 46.019 N/m
  relative error = -0.072 %
  error, substrate twice as thick = -0.036 %
stress change in first layer = -0.60 MPa
constant excess temperature in growth = 20 K (rough)
  thermal stress = 56 MPa
  thermal part of F = 11.1 N/m
compressive part = 50 MPa (rough)
  its part of F = -9.0 N/m
  total F turns over at h = 400 nm
boundary excess width = 0.02 nm (rough)
  full coarsening of added layers gives at most 16.6 N/m
F if L starts at 20 nm = 34.1 N/m
F if L grows as h^0.8 = 58.5 N/m
film strength = 3.0 GPa (rough)
  largest stress/strength = 0.33
stored elastic energy = 0.061 J/m^2
interface toughness = 1.0 J/m^2 (rough)
growth: 300 K, 1800 s, 0.1 nm/s
  T/melting T = 0.17
boundary diffusion: Q = 1.8 eV, D0 = 1e-03 m^2/s (rough)
  diffusion length = 1.0e-06 nm
  length reaches 1 nm at 497 K
no test failed
```
